Linear spin-orbit terms at an ideal silicon (001) interface from C2v symmetry, part 2

An electron is bound at an ideal (flat, periodic, disorder-free) silicon (001) interface. The interface mixes the two conduction valleys along its normal into two states of different energy. For one such state in one subband, the spin-orbit terms linear in the in-plane wave vector k are

H1 = α(kxσy − kyσx) + β(kxσx − kyσy),
ΔE = 2k √(α² + β² − 2αβ sin 2φ).

Here ΔE is the spin splitting, φ the angle of k from [100], and σ the Pauli matrices of the doublet at k = 0. The axes are x = [100], y = [010], and z from barrier to silicon. With x' = [110] and y' = [-110],

H1 = (α − β)kx'σy' − (α + β)ky'σx'.

The splitting is 2k|α − β| along [110] and 2k|α + β| along [-110].

These are the only linear terms allowed by the interface group C2v, which contains a half turn about z and two reflections, one reversing x' and the other y'. A quarter turn about z keeps α and reverses β, so the square group C4v allows only α. A symmetric well with an odd number of atomic layers (D2d) allows only β, and one with an even number (D2h) allows neither.

The constants are calculated from the matrices of ∂H/∂k in the doublet at k = 0, expanded in Pauli matrices; all coefficients other than the two above should vanish. H is an atomistic sp3d5s* tight-binding Hamiltonian in which spin enters only through the atomic coupling λ L·σ on the p orbitals. In bulk silicon, with cubic lattice constant a, it gives a gap of 1.13 eV, valley minima at 0.81 × 2π/a, and masses of 0.89 m0 along the valley axis and 0.20 m0 across it.

The example is a slab with 4.1 nm of barrier and 14.1 nm of silicon. The barrier is silicon with all site energies raised by 150 meV, and a uniform field of 0.05 MV/cm presses the electron against it. The bonds that cross the interface lie over the [1-10] direction.

Q: And the result?

A: The ground doublet lies 21 meV above the bulk conduction minimum, and the next valley state is 0.106 meV higher. For the lower valley state,

α = −0.007 µeV nm, β = 6.5 µeV nm,

or β = 1.0 × 10⁻³³ J m. The largest of the forbidden coefficients is 3 × 10⁻¹¹ µeV nm, which is rounding error. So the matrix of ∂H/∂k contains the two terms allowed by C2v and no others.

Q: Your α is a thousand times smaller than β. Is that a consequence of symmetry?

A: No. Symmetry leaves the ratio free, and the small α is a property of this model. It stands far above the rounding error, so the model does have a nonzero α. But the model leaves out spin-orbit coupling on the d orbitals, the heavier germanium atoms of a SiGe barrier, and strain. None of these is forbidden from contributing to α, and a change of a hundredth of a µeV nm would be enough to reverse its sign. I would use the calculated α as an illustration and not as a prediction for a device.

Q: You took a derivative at k = 0. Does the splitting at a real wave vector follow the angular formula?

A: At small k it does. For k = 0.005 nm⁻¹ along [100] the formula gives

ΔE = 2 × 0.005 nm⁻¹ × 6.517 µeV nm = 0.0652 µeV = 65.2 neV.

Diagonalizing the slab at that wave vector gives 65.174 neV, against 65.174 neV from the formula with all digits kept. At 20°, 45° and 135° the slab gives 65.213, 65.234 and 65.114 neV, and the formula 65.217, 65.240 and 65.108 neV. The largest difference is about one part in ten thousand.

Q: There is a pattern in those differences. They are −0.004, −0.006 and +0.006 neV.

A: They behave as a cubic term should. The product kxky is unchanged by every operation of C2v, so one may multiply an allowed linear term by it. Consider

H3 = γ kxky(kxσx − kyσy).

Since kxky = ½k² sin 2φ, this replaces β by β + ½γk² sin 2φ. When |β| is much larger than |α|, the splitting is close to 2k|β|, and for positive β it changes by γk³ sin 2φ.

The value at 45° fixes γk³ = −0.0061 neV. At 20° one then expects −0.0061 × sin 40° = −0.0039 neV, which is what the slab gives. At 135° the sign must reverse, and it does. Other cubic invariants exist, so this shows that H3 is sufficient for these data and not that it is the only cubic term.

Q: Does it matter at wave vectors that occur in practice?

A: In this example, with its very small α: for the size of the splitting, little; for its anisotropy, a great deal. Take a quantum dot with a level spacing ħω = 1 meV. With the transverse mass its length √(ħ/(mω)) is 19.5 nm, and the inverse of this, k = 0.0514 nm⁻¹, is a typical wave number. Along [110] the linear formula gives

ΔE = 2k|α − β| = 2 × 0.0514 nm⁻¹ × 6.524 µeV nm = 0.671 µeV.

The slab gives 0.664 µeV, which is 1% lower. Along [-110] the linear formula gives 0.669 µeV and the slab 0.676 µeV, which is 1% higher. The cubic law predicts this size: (0.0514/0.005)³ is about 1090, and 1090 × 0.0061 neV is 6.6 neV.

The linear theory makes [110] the direction of larger splitting, and the slab makes it [-110]. The reason is that the linear anisotropy comes from the tiny α. At k = 0.005 nm⁻¹ the two directions differ by 0.132 neV in the linear formula, and the cubic term takes away 0.012 neV of that. The first grows as k and the second as k³, so they cancel at

k = 0.005 nm⁻¹ × √(0.132/0.012) ≈ 0.017 nm⁻¹.

Above this wave number, in this example, the anisotropy no longer reveals the sign of α.

Q: Is 0.67 µeV then a splitting one would see between two levels of the dot?

A: No. Without H1 a bound state contains k and −k equally, so the average of H1 in it is zero. With H1 included, time reversal still keeps each level of the dot doubly degenerate as long as there is no magnetic field. The number is the scale of the spin-orbit energy of a moving electron at that wave number. In a dot, H1 acts by coupling different orbital states, with a reversal of the spin along z. Without a magnetic field this can shift the levels, and it can separate orbitally degenerate levels into distinct Kramers pairs, but it cannot split a Kramers pair. In a magnetic field it also changes the splitting of the pair. For comparison, the thermal energy at 0.1 K is 8.6 µeV.

Q: You attribute β to the bonds at the interface. It might instead come from the field, or from the outer faces of your slab.

A: Move the interface by one atomic layer and leave the crystal and its outer faces where they are. The symmetry argument makes a definite prediction. Diamond is mapped onto itself by a quarter turn combined with a shift of a/4 along z, together with a suitable in-plane shift. The moved interface is therefore the original one turned by 90°. The quarter turn keeps α and reverses β.

The slab, with the potential profile moved rigidly by one layer and the field strength held fixed, gives α = −0.007 µeV nm and β = −6.5 µeV nm. The outer faces have not moved, so they are not the source of the sign. The field has the same strength and direction in both cases. It influences the size of β, but the reversal of the sign comes from moving this abrupt interface by one layer.

Symmetric wells without a field test the other two groups. A well of 73 layers gives β = 1.6 µeV nm, with α zero to the accuracy of the calculation. A well of 72 layers gives zero for both.

Q: And the spin-orbit coupling of the atoms is the only source of both constants?

A: It is the only place where spin enters the model, so both constants vanish with λ. Halving λ changes β from 6.52 to 3.26 µeV nm and α from −0.0066 to −0.0032 µeV nm. At the strength found in silicon, β is proportional to λ within the digits given, and α is so to within about 5%.

Q: So far you have used the lower valley state. What about the upper one?

A: It has α = 0.002 µeV nm and β = −6.1 µeV nm. The near reversal of β has a simple reading. The two states can be written as sums and differences, with equal weights, of two states ψ1 and ψ2. Each of these belongs mainly to one valley and includes the distortion caused by the interface:

ψ± = (ψ1 ± exp(iθ)ψ2)/√2.

For any operator O, with matrix elements O11, O22 and O12 between the components,

⟨ψ±|O|ψ±⟩ = ½(O11 + O22) ± Re[exp(iθ)O12].

The part common to both states comes from within the valleys, and the part that changes sign comes from interference between them. Half the sum of the two β values is 0.2 µeV nm, and half their difference is 6.3 µeV nm. In this example β is almost entirely an interference effect.

Q: If the valleys interfere so strongly, is it legitimate to keep one valley state and claim two constants?

A: The count of two holds for each valley state separately. If both are kept, H(k) is a 4 × 4 matrix, and valley matrices 1, τx, τy, τz enter as well. The orbitals that make up these valley states in the absence of spin-orbit coupling, s, s*, pz, dxy and dz², are unchanged by both reflections, so the operations of C2v do not act on the valley matrices. With real orbital functions as basis, time reversal keeps 1, τx and τz and reverses τy. A product of k and σ is even under time reversal, so it can be multiplied by 1, τx or τz. Each brings its own α and β, which makes six constants. The matrix τy would need a partner that is odd under time reversal, such as k alone, and C2v does not allow that.

In the slab, the block between the two valley states contains the same two products, with magnitudes 4.1 µeV nm for kx'σy' and 4.0 µeV nm for ky'σx'. Their coefficients share a common phase, as real constants require.

Keeping one valley state is justified when the whole coupling between the two is small compared with the valley splitting. At the dot's wave number the spin-orbit part is about 0.0514 × 4.1 = 0.2 µeV. A coupling that does not involve spin, and starts at second order in k, is larger in the slab, slightly below 1 µeV. Both are far below the valley splitting of 106 µeV. The condition fails when the valley splitting happens to be very small. In the 72-layer well it is only about 0.1 µeV, and there the two valley states should be treated together.

Q: How does all this compare with a real device?

A: The example is meant to resemble an electron in a Si/SiGe quantum well. A barrier of 150 meV, a field of 0.05 MV/cm, a dot spacing of 1 meV and a temperature of 0.1 K are rough typical values. Valley splittings in such dots range roughly from tens to a few hundred µeV, and the calculated 106 µeV lies within that range. The assumption that real devices break is the perfectly flat and abrupt interface. Spreading the barrier step over 0.68 nm, with the field unchanged, lowers the valley splitting from 0.106 to 0.019 meV and β from 6.5 to 4.7 µeV nm. This is one profile and not a trend: in this model other widths of the graded region can reverse the sign of β. A step one atomic layer high brings such a reversal into a single device, because β has opposite signs on its two sides, a change of 13 µeV nm for the abrupt interface.

Q: Then for a dot lying across a step, I would average β over the two terraces.

A: That would be correct only if the valley state were the same on both sides. The valley components vary as exp(±ik0z), where k0 is the wave number of the valley minimum, so displacing the interface by a/4 changes their relative phase by

2k0(a/4) = 2 × 0.81 × (2π/a) × (a/4) = 0.81π,

or about 146° for the valley position of this model (the measured position in silicon, near 0.85 × 2π/a, gives about 153°). Since β comes mainly from interference, the state and its β change together. One has to solve the two-valley problem across the step. What symmetry alone still provides is the relation between two wide, separate terraces: equal α and opposite β.

Q: Can β at least be tuned?

A: In this model the field changes it. Doubling the field to 0.10 MV/cm, with the same abrupt interface, raises β from 6.5 to 14.6 µeV nm, a factor of 2.2, and the valley splitting from 0.106 to 0.209 meV, a factor of 2.0. Two fields do not establish a power law. The stronger field presses the electron harder against the interface, which is a plausible reason for both increases, but I have not separated it from other effects of the field.

Q: What about the electron escaping, or the field breaking down the silicon?

A: Neither limits the example. For a thick barrier the semiclassical escape probability contains exp(−60). The potential drop over the whole slab is 0.09 eV. Even together with the barrier step of 0.15 eV, which in this model raises the valence states too, this is far below the gap of 1.13 eV, so no valence state in the slab is raised to the energy of the electron. The larger uncertainties are those already named: interface structure, germanium in the barrier, strain and disorder. They can change α and β freely. As long as they preserve the two reflections, they cannot add a third linear term to a single valley state. Steps, randomly placed germanium atoms and other disorder in general do not preserve them, so in a given device further linear terms are allowed. The calculated values are collected in the numerical output below.

Calculated quantities

```
C2v: order 4, linear-in-k invariants 2
C4v: order 8, linear-in-k invariants 1
D2d: order 8, linear-in-k invariants 1
D2h: order 8, linear-in-k invariants 0
bulk gap 1.131 eV; valley minimum 0.813 x 2pi/a
bulk masses: longitudinal 0.891 m0, transverse 0.201 m0
field 0.050 MV/cm; barrier 150 meV
barrier 4.07 nm, silicon 14.12 nm
ground energy above bulk minimum 21.10 meV
valley splitting 0.1060 meV
lower valley: alpha -0.0066, beta 6.5174 ueV nm
upper valley: alpha 0.0018, beta -6.0864 ueV nm
lower valley: alpha -1.059e-36, beta 1.044e-33 J m
lower valley: alpha-beta -6.5240 ueV nm
lower valley: alpha+beta 6.5108 ueV nm
largest forbidden coefficient 3.1e-11 ueV nm
between valleys: |kx'sy'| 4.1279, |ky'sx'| 3.9661 ueV nm
k=0.005 /nm, 0 deg: slab 65.1744, formula 65.1743 neV
k=0.005 /nm, 20 deg: slab 65.2129, formula 65.2168 neV
k=0.005 /nm, 45 deg: slab 65.2343, formula 65.2404 neV
k=0.005 /nm, 135 deg: slab 65.1142, formula 65.1082 neV
moved one layer: alpha -0.0066, beta -6.5175 ueV nm
half spin-orbit: alpha -0.0032, beta 3.2558 ueV nm
well 73 layers: alpha -0.00000, beta 1.64098 ueV nm
  its valley splitting 0.0264 meV
well 72 layers: alpha -0.00000, beta 0.00000 ueV nm
  its valley splitting 0.0001 meV
dot: level spacing 1.0 meV, length 19.46 nm
dot wave number 0.0514 /nm
dot k along [110]: linear 670.643, full slab 664.052 neV
dot k along [-110]: linear 669.285, full slab 675.761 neV
interface graded over 0.68 nm: valley splitting 0.0189 meV
  alpha -0.0005, beta 4.6619 ueV nm
field 0.100 MV/cm: valley splitting 0.2090 meV
  alpha -0.0121, beta 14.6476 ueV nm
WKB exponent for escape through a thick barrier 59.7
potential drop over slab 0.091 eV (gap 1.131 eV)
thermal energy at 0.1 K 8.62 ueV
```
